# A1 and E components of a hydrogen wag overtone in trigonal symmetry: verification in Python

```python
"""First overtone of a doubly degenerate hydrogen wag at a C3v site.

Result under test: with the stretch in its ground state the wag levels are
    E(n,l) = const + W*(n+1) + chi*(n+1)^2 + g*l^2      (n <= 2)
so the overtone n=2 splits into A1 (l=0) and E (l=+-2), E(A1)-E(E) = -4g,
    g = -beta s^4/2 + 21 alpha^2 s^6/(4 hbar w)
        + gamma^2 s^4/(4 m (Om^2-4w^2)),      s^2 = hbar/(m w).
Symbols: m hydrogen mass, w wag and Om stretch angular frequency; potential
terms alpha(x^3-3xy^2), beta r^4, gamma z r^2, zeta z^3, eta z^2 r^2,
kappa z(x^3-3xy^2); z is the threefold axis, r^2 = x^2+y^2.
The formulas are compared with direct diagonalization in three dimensions.
"""
from types import SimpleNamespace
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.linalg import eigh, eigh_tridiagonal


def ladder(hb, m, w, Om, alpha, beta, gamma, zeta, eta):
    """Derived coefficients W, chi and the three parts of g."""
    s2, sz2 = hb / (m * w), hb / (m * Om)
    gap = Om**2 - 4 * w**2
    W = (hb * w + eta * s2 * sz2 / 2
         - 1.5 * gamma * zeta * s2 * sz2**2 / (hb * Om)
         + gamma**2 * s2**2 * sz2 * w / (hb * gap))
    chi = (1.5 * beta * s2**2 - 15 * alpha**2 * s2**3 / (4 * hb * w)
           - gamma**2 * s2**2 / (2 * m) * (1 / Om**2 + 1 / (2 * gap)))
    g_parts = np.array([-beta * s2**2 / 2,
                        21 * alpha**2 * s2**3 / (4 * hb * w),
                        gamma**2 * s2**2 / (4 * m * gap)])
    return W, chi, g_parts


def lines(W, chi, g):
    """Fundamental, A1 overtone, E overtone, measured from the ground state."""
    return np.array([W + 3 * chi + g, 2 * W + 8 * chi, 2 * W + 8 * chi + 4 * g])


def oscillator_table(count, nodes):
    """Oscillator functions times root weights at Gauss-Hermite nodes."""
    x, weight = np.polynomial.hermite.hermgauss(nodes)
    h = np.zeros((count, nodes))
    h[0] = np.sqrt(weight) * np.pi**-0.25
    h[1] = np.sqrt(2) * x * h[0]
    for k in range(1, count - 1):
        h[k + 1] = np.sqrt(2 / (k + 1)) * x * h[k] - np.sqrt(k / (k + 1)) * h[k - 1]
    return x, h


def diagonalize(anharmonic, ratio, nmax, vmax):
    """Lowest levels; energy unit hbar*w, length unit s, ratio = Om/w."""
    x, h = oscillator_table(nmax + 1, nmax + 14)
    q, f = oscillator_table(vmax + 1, vmax + 10)
    z = q / np.sqrt(ratio)
    pairs = [(i, n - i) for n in range(nmax + 1) for i in range(n + 1)]
    place = {pair: k for k, pair in enumerate(pairs)}
    plane = np.array([np.outer(h[i], h[j]).ravel() for i, j in pairs])
    X, Y = [grid.ravel() for grid in np.meshgrid(x, x, indexing="ij")]
    pot = anharmonic(X[:, None], Y[:, None], z[None, :])
    nv, npair = vmax + 1, len(pairs)
    H = np.zeros((nv, npair, nv, npair))
    for a in range(nv):
        for b in range(a + 1):
            block = (plane * (pot @ (f[a] * f[b]))) @ plane.T
            H[a, :, b, :] = block
            H[b, :, a, :] = block
    H = H.reshape(nv * npair, nv * npair)
    harmonic = [i + j + 1 + ratio * (v + 0.5) for v in range(nv) for i, j in pairs]
    H[np.diag_indices_from(H)] += harmonic
    energy, vectors = eigh(H, subset_by_index=[0, 6])
    states = vectors.T.reshape(7, nv, npair)
    # L_z/hbar = i*M with M real and antisymmetric, so <L_z^2> = |M v|^2
    M = np.zeros((npair, npair))
    for (i, j), k in place.items():
        if i > 0:
            M[place[(i - 1, j + 1)], k] = np.sqrt(i * (j + 1))
    M = M - M.T
    L2 = np.array([np.sum((state @ M.T)**2) for state in states])
    order = sorted(range(3, 6), key=lambda k: L2[k])
    a1, e = order[0], order[1:]
    x_op, z_op = (plane * X) @ plane.T, (f * z) @ f.T
    x_el = np.array([np.sum(states[0] * (state @ x_op)) for state in states])
    z_el = np.array([np.sum(states[0] * (z_op @ state)) for state in states])
    level = energy - energy[0]
    return SimpleNamespace(
        lines=np.array([level[1:3].mean(), level[a1], level[e].mean()]),
        pair_gap=abs(level[e[0]] - level[e[1]]), stretch=level[6],
        L2_a1=L2[a1], L2_e=L2[e].mean(),
        mix_a1=states[a1][1, 0]**2, mix_e=max(states[k][1, 0]**2 for k in e),
        x_fund=np.linalg.norm(x_el[1:3]), x_a1=abs(x_el[a1]),
        x_e=np.linalg.norm(x_el[e]), z_a1=abs(z_el[a1]),
        z_e=np.linalg.norm(z_el[e]))


# Test 1: weak-coupling limit of polynomial Hamiltonians, term by term.
def weak_limit(alpha, beta, gamma, zeta, eta, kappa, ratio=2.5):
    def shifts(eps):
        def poly(x, y, z):
            r2, tri = x**2 + y**2, x**3 - 3 * x * y**2
            return (eps * (alpha * tri + gamma * z * r2 + zeta * z**3)
                    + eps**2 * (beta * r2**2 + eta * z**2 * r2 + kappa * z * tri))
        found = diagonalize(poly, ratio, 9, 7).lines
        return (found - np.array([1.0, 2.0, 2.0])) / eps**2
    numeric = (4 * shifts(0.01) - shifts(0.02)) / 3
    W, chi, g_parts = ladder(1.0, 1.0, 1.0, ratio, alpha, beta, gamma, zeta, eta)
    derived = lines(W, chi, g_parts.sum()) - np.array([1.0, 2.0, 2.0])
    return np.max(np.abs(numeric - derived))


weak_errors = [weak_limit(*case) for case in (
    (0.3, 0, 0, 0, 0, 0), (0, 0.4, 0, 0, 0, 0), (0, 0, 0.5, 0, 0, 0),
    (0.3, 0.4, 0.5, 0.3, 0.2, 0.3))]
assert max(weak_errors) < 2e-3, weak_errors

# Valence potential: Morse bond, bending energy, trigonal term.
# soft is the fractional loss of bending stiffness per unit bond extension.
x, y, z = sp.symbols("x y z", real=True)
ks, kb, R0, a, T, soft = sp.symbols("ks kb R0 a T soft", positive=True)
R = sp.sqrt(x**2 + y**2 + (R0 + z)**2)
V = (ks / (2 * a**2) * (1 - sp.exp(-a * (R - R0)))**2
     + kb * R0**2 * sp.exp(-soft * (R - R0)) * (1 - (R0 + z) / R)
     + T * (x**3 - 3 * x * y**2) / R**3)
Vy = V.subs(y, 0)


def taylor(i, k):
    """Coefficient of x^i z^k at y = 0."""
    d = Vy
    if i:
        d = sp.diff(d, x, i)
    d = d.subs(x, 0)
    if k:
        d = sp.diff(d, z, k)
    return sp.simplify(d.subs(z, 0) / (sp.factorial(i) * sp.factorial(k)))


# z stays near 0, so R0+z is positive: expand in a positive axial length.
axial = sp.symbols("axial", positive=True)


def taylor_safe(i, k):
    d = Vy.subs(z, axial - R0)
    if i:
        d = sp.diff(d, x, i)
    d = d.subs(x, 0)
    if k:
        d = sp.diff(d, axial, k)
    return sp.simplify(d.subs(axial, R0) / (sp.factorial(i) * sp.factorial(k)))


coef = [taylor_safe(3, 0), taylor_safe(4, 0), taylor_safe(2, 1),
        taylor_safe(0, 3), taylor_safe(2, 2)]
assert sp.simplify(taylor_safe(2, 0) - kb / 2) == 0
assert sp.simplify(taylor_safe(0, 2) - ks / 2) == 0
assert sp.simplify(coef[0] - T / R0**3) == 0
assert sp.simplify(coef[1] - (ks - 3 * kb) / (8 * R0**2) + soft * kb / (4 * R0)) == 0
assert sp.simplify(coef[2] - (ks - 2 * kb) / (2 * R0) + soft * kb / 2) == 0
parameters = (ks, kb, R0, a, T, soft)
coef_number = sp.lambdify(parameters, coef, "math")
V_number = sp.lambdify((x, y, z) + parameters, V, "numpy")

# Worked example, SI inside, wavenumbers outside.
hb, c_light, eV = const.hbar, const.c, const.e
per_cm = const.h * c_light * 100
mH = const.m_p + const.m_e
mD = const.physical_constants["deuteron mass"][0] + const.m_e
wag_cm, stretch_cm = 800.0, 2100.0
length, morse_a, trig = 1.5e-10, 1.5e10, 0.5 * eV
k_bend = mH * (2 * np.pi * c_light * 100 * wag_cm)**2
k_stretch = mH * (2 * np.pi * c_light * 100 * stretch_cm)**2


def formula(mass, softening=0.0, trigonal=trig, extra_beta=0.0):
    values = list(coef_number(k_stretch, k_bend, length, morse_a, trigonal, softening))
    values[1] += extra_beta
    return ladder(hb, mass, np.sqrt(k_bend / mass), np.sqrt(k_stretch / mass), *values)


def full(mass, softening=0.0, nmax=14, vmax=11):
    w = np.sqrt(k_bend / mass)
    s = np.sqrt(hb / (mass * w))

    def anharmonic(u, v, t):
        total = V_number(s * u, s * v, s * t, k_stretch, k_bend, length,
                         morse_a, trig, softening)
        return (total - 0.5 * s**2 * (k_bend * (u**2 + v**2) + k_stretch * t**2)) / (hb * w)
    out = diagonalize(anharmonic, np.sqrt(k_stretch / k_bend), nmax, vmax)
    unit = hb * w / per_cm
    out.lines, out.pair_gap, out.stretch = out.lines * unit, out.pair_gap * unit, out.stretch * unit
    out.split = out.lines[1] - out.lines[2]
    return out


W, chi, g_parts = formula(mH)
g = g_parts.sum()
pt = lines(W, chi, g) / per_cm
pt_split = -4 * g / per_cm
H_full, H_small = full(mH), full(mH, nmax=12, vmax=9)
D_full, soft_full = full(mD), full(mH, softening=1e10)

# Test 2: basis convergence, exact E degeneracy, selection rules, mixing.
basis_change = np.max(np.abs(H_full.lines - H_small.lines))
assert basis_change < 0.1, basis_change
assert H_full.pair_gap < 0.01
assert H_full.L2_a1 < 0.5 and abs(H_full.L2_e - 4) < 0.5
assert H_full.x_a1 < 1e-3 * H_full.z_a1 and H_full.z_e < 1e-3 * H_full.x_e
assert H_full.mix_a1 > 1e-3 and H_full.mix_e < 1e-6
assert H_full.split * pt_split > 0


# Test 3: the complete potential approaches the formula for heavy mass,
# where the relative remainder must vanish as mass^(-1/2).
def remainder(factor):
    exact = full(factor * mH, nmax=11, vmax=9).split
    return exact / (-4 * formula(factor * mH)[2].sum() / per_cm) - 1


r64, r256 = remainder(64), remainder(256)
assert abs(2 * r256 - r64) < 0.01 and abs(r256) < 0.1, (r64, r256)

# Test 4: closed form without the trigonal term, and its rigid-bond limit
# against a particle on a sphere in the potential K(1-cos theta).
rot = hb**2 / (mH * length**2)
closed = (rot / 4 * (8 * k_bend - 3 * k_stretch) / (k_stretch - 4 * k_bend))
assert abs(closed / (-4 * formula(mH, trigonal=0.0)[2].sum()) - 1) < 1e-9


def sphere_level(order_m, index, K, lmax=300):
    """Energy in units of hbar^2/(2 m R0^2)."""
    L = np.arange(order_m, lmax + 1)
    up = L[:-1] + 1.0
    cosine = np.sqrt((up**2 - order_m**2) / ((2 * up - 1) * (2 * up + 1)))
    return eigh_tridiagonal(L * (L + 1.0) + K, -K * cosine, eigvals_only=True)[index]


rigid = (sphere_level(0, 1, 1e5) - sphere_level(2, 0, 1e5)) / 2
assert abs(rigid + 0.75) < 0.02, rigid

# Sizes of neglected effects.
soft_pt = -4 * formula(mH, softening=1e10)[2].sum() / per_cm
extra = 0.1 * k_bend * length**2 / (4 * length**4)
quartic_shift = -4 * formula(mH, extra_beta=extra)[2].sum() / per_cm - pt_split
partner = 28 * const.atomic_mass
reduced = mH * partner / (mH + partner)
recoil_shift = -4 * formula(reduced)[2].sum() / per_cm - pt_split
occupation = np.exp(-H_full.lines[0] * per_cm / (const.k * 300))
s_H = np.sqrt(hb / np.sqrt(k_bend * mH))
sz_H = np.sqrt(hb / np.sqrt(k_stretch * mH))
alpha_H, beta_H, gamma_H, zeta_H, eta_H = coef_number(
    k_stretch, k_bend, length, morse_a, trig, 0.0)
fermi = gamma_H * s_H**2 * sz_H / np.sqrt(2) / per_cm
D_pt = -4 * formula(mD)[2].sum() / per_cm


def show(label, value, unit, digits=2):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("input harmonic wag", wag_cm, "cm^-1", 0)
show("input harmonic stretch", stretch_cm, "cm^-1", 0)
show("input bond length R0", length * 1e10, "angstrom", 1)
show("input Morse range a", morse_a * 1e-10, "angstrom^-1", 1)
show("input trigonal energy T", trig / eV, "eV", 1)
show("Morse depth", k_stretch / (2 * morse_a**2) / eV, "eV")
show("bending energy scale m w^2 R0^2", k_bend * length**2 / eV, "eV")
show("wag length s", s_H * 1e10, "angstrom", 4)
show("stretch length s_z", sz_H * 1e10, "angstrom", 4)
show("alpha", alpha_H / eV * 1e-30, "eV/angstrom^3", 4)
show("beta", beta_H / eV * 1e-40, "eV/angstrom^4", 4)
show("gamma", gamma_H / eV * 1e-30, "eV/angstrom^3", 4)
show("zeta", zeta_H / eV * 1e-30, "eV/angstrom^3", 4)
show("eta", eta_H / eV * 1e-40, "eV/angstrom^4", 4)
show("hbar^2/(m R0^2)", rot / per_cm, "cm^-1")
show("formula W", W / per_cm, "cm^-1")
show("formula chi", chi / per_cm, "cm^-1")
show("formula g", g / per_cm, "cm^-1")
for name, part in zip(("quartic", "trigonal cubic", "stretch coupling"), g_parts):
    show(f"A1-E splitting from {name}", -4 * part / per_cm, "cm^-1")
show("A1-E splitting, formula", pt_split, "cm^-1")
show("A1-E splitting, diagonalized", H_full.split, "cm^-1")
show("A1-E splitting, diagonalized", H_full.split * per_cm / eV * 1e3, "meV", 3)
for k, name in enumerate(("fundamental", "A1 overtone", "E overtone")):
    show(f"{name}, formula", pt[k], "cm^-1", 1)
    show(f"{name}, diagonalized", H_full.lines[k], "cm^-1", 1)
show("stretch fundamental, diagonalized", H_full.stretch, "cm^-1", 1)
show("stretch-overtone coupling Gamma", fermi, "cm^-1", 1)
show("one-quantum stretch weight in A1 overtone", 100 * H_full.mix_a1, "%")
show("<Lz^2>/hbar^2 in A1 overtone", H_full.L2_a1, "", 3)
show("<Lz^2>/hbar^2 in E overtone", H_full.L2_e, "", 3)
show("|<0|x|fundamental>|", H_full.x_fund * s_H * 1e12, "pm", 3)
show("|<0|z|A1 overtone>|", H_full.z_a1 * s_H * 1e12, "pm", 3)
show("|<0|x|E overtone>|", H_full.x_e * s_H * 1e12, "pm", 3)
show("deuterium splitting, formula", D_pt, "cm^-1")
show("deuterium splitting, diagonalized", D_full.split, "cm^-1")
show("closed-form splitting for T=0", closed / per_cm, "cm^-1")
show("rigid-bond splitting / (hbar^2/(m R0^2)), sphere", rigid, "", 4)
show("relative remainder at 64 m", 100 * r64, "%")
show("relative remainder at 256 m", 100 * r256, "%")
show("higher-order part of splitting", H_full.split - pt_split, "cm^-1")
show("splitting if stiffness falls 1/angstrom, formula", soft_pt, "cm^-1")
show("same, diagonalized", soft_full.split, "cm^-1")
show("shift from 10% extra (1-cos)^2 bending", quartic_shift, "cm^-1")
show("shift from recoil of 28 u partner", recoil_shift, "cm^-1")
show("Boltzmann factor of fundamental at 300 K", 100 * occupation, "%")
show("largest line change on enlarging basis", basis_change, "cm^-1", 4)
print(f"largest weak-coupling test error: {max(weak_errors):.1e} (reduced units)")
print("tests ok")
```

It prints:

```
input harmonic wag: 800 cm^-1
input harmonic stretch: 2100 cm^-1
input bond length R0: 1.5 angstrom
input Morse range a: 1.5 angstrom^-1
input trigonal energy T: 0.5 eV
Morse depth: 3.63 eV
bending energy scale m w^2 R0^2: 5.34 eV
wag length s: 0.2045 angstrom
stretch length s_z: 0.1262 angstrom
alpha: 0.1481 eV/angstrom^3
beta: 0.5127 eV/angstrom^4
gamma: 3.8668 eV/angstrom^3
zeta: -12.2581 eV/angstrom^3
eta: -14.3089 eV/angstrom^4
hbar^2/(m R0^2): 14.87 cm^-1
formula W: 796.65 cm^-1
formula chi: -3.78 cm^-1
formula g: 4.76 cm^-1
A1-E splitting from quartic: 14.46 cm^-1
A1-E splitting from trigonal cubic: -2.74 cm^-1
A1-E splitting from stretch coupling: -30.76 cm^-1
A1-E splitting, formula: -19.04 cm^-1
A1-E splitting, diagonalized: -18.72 cm^-1
A1-E splitting, diagonalized: -2.321 meV
fundamental, formula: 790.1 cm^-1
fundamental, diagonalized: 790.1 cm^-1
A1 overtone, formula: 1563.0 cm^-1
A1 overtone, diagonalized: 1563.3 cm^-1
E overtone, formula: 1582.1 cm^-1
E overtone, diagonalized: 1582.0 cm^-1
stretch fundamental, diagonalized: 2018.1 cm^-1
stretch-overtone coupling Gamma: 116.4 cm^-1
one-quantum stretch weight in A1 overtone: 5.46 %
<Lz^2>/hbar^2 in A1 overtone: 0.035
<Lz^2>/hbar^2 in E overtone: 3.999
|<0|x|fundamental>|: 14.531 pm
|<0|z|A1 overtone>|: 2.427 pm
|<0|x|E overtone>|: 0.256 pm
deuterium splitting, formula: -9.52 cm^-1
deuterium splitting, diagonalized: -9.41 cm^-1
closed-form splitting for T=0: -16.29 cm^-1
rigid-bond splitting / (hbar^2/(m R0^2)), sphere: -0.7519
relative remainder at 64 m: -0.24 %
relative remainder at 256 m: -0.12 %
higher-order part of splitting: 0.31 cm^-1
splitting if stiffness falls 1/angstrom, formula: -14.21 cm^-1
same, diagonalized: -13.60 cm^-1
shift from 10% extra (1-cos)^2 bending: 0.74 cm^-1
shift from recoil of 28 u partner: -0.69 cm^-1
Boltzmann factor of fundamental at 300 K: 2.26 %
largest line change on enlarging basis: 0.0003 cm^-1
largest weak-coupling test error: 1.3e-05 (reduced units)
tests ok
```
